**Baliga's on-resistance with partly ionized donors**

For a drift layer with a triangular field, the program tests R = 4V²/(f ε μ E_c³), where V is the blocking voltage, ε the permittivity, μ the mobility, E_c the critical field and f the fraction of donors ionized in the on-state. It integrates Poisson's equation in space with self-consistent donor occupation until the field reaches E_c, for a deep and for a practically fully ionized donor. The assertions compare the resulting voltages, the deep-donor depletion width and both resistances with the closed formulas. For f = 0.05 the output shows 180.71 against 9.035 mΩ cm², a ratio of 20, while the numerical solution with its diffuse depletion edge gives 19.984. A further assertion confirms that a layer doped as if only the on-state electrons counted as depletion charge reaches E_c near 250 V instead of 5000 V. The last assertion checks by finite differences how R scales with design voltage for a fixed donor level. The penalty for that level is 44.09 at 1 kV and 14.29 at 10 kV, so the factor 20 holds at the 5 kV design point.

## Check in Python

```python
# Result under test: a triangular-field drift layer with on-state ionized
# fraction f and fully ionized depletion charge has specific resistance
#     R = 4 V^2 / (f eps mu Ec^3),
# which is 1/f times the Baliga value at equal V, eps, mu and Ec.
# V: blocking voltage, eps: permittivity, mu: mobility, Ec: critical field,
# N: donor density, W: depletion width, n1: donor mass-action density.
# Lengths are in cm throughout.
import numpy as np
from scipy.constants import e as q, k as k_boltzmann, epsilon_0
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

eps_r = 10.0
Ec = 5.0e6
mu = 100.0
V_design = 5000.0
temperature = 300.0
Nc = 1.0e19
degeneracy = 2.0
f_target = 0.05

eps = eps_r * epsilon_0 / 100.0
vt = k_boltzmann * temperature / q


def design_doping(voltage):
    return eps * Ec**2 / (2.0 * q * voltage)


def ionized_fraction(N, n1):
    """Solve charge neutrality n = N/(1+n/n1) for n/N."""
    return brentq(lambda f: f - 1.0 / (1.0 + f * N / n1),
                  0.0, 1.0, xtol=1e-15, rtol=1e-14)


def blocking_solution(N, n1):
    """Integrate Poisson's equation from the neutral bulk until field = Ec.

    u is band bending / kT, position is in units of the length below.
    Returns voltage, depletion width (from the point of half charge),
    and the width in which at least 95 percent of donors are ionized.
    """
    f = ionized_fraction(N, n1)
    ratio = f * N / n1
    length = np.sqrt(eps * vt / (q * N))
    final_slope = Ec * length / vt

    def donors(u):
        return 1.0 / (1.0 + ratio * np.exp(-u))

    def net_charge(u):
        return donors(u) - f * np.exp(-u)

    def rhs(x, y):
        return [y[1], net_charge(y[0])]

    def reached_critical(x, y):
        return y[1] - final_slope
    reached_critical.terminal = True

    def half_charge(x, y):
        return net_charge(y[0]) - 0.5

    def mostly_ionized(x, y):
        return donors(y[0]) - 0.95

    u0 = 1e-4
    growth = np.sqrt(f * (2.0 - f))
    sol = solve_ivp(rhs, (0.0, 1e5), [u0, growth * u0], method="DOP853",
                    rtol=1e-11, atol=1e-13,
                    events=[reached_critical, half_charge, mostly_ionized])
    assert sol.status == 1
    x_end = sol.t_events[0][0]
    voltage = sol.y_events[0][0][0] * vt
    width = (x_end - sol.t_events[1][0]) * length
    if len(sol.t_events[2]):
        ionized_width = (x_end - sol.t_events[2][0]) * length
    else:
        ionized_width = np.nan
    return voltage, width, ionized_width


# Design from the closed formulas
N = design_doping(V_design)
W = 2.0 * V_design / Ec
merit = eps * mu * Ec**3
R_full = 4.0 * V_design**2 / merit
R_partial = R_full / f_target

# Donor depth that produces the wanted fraction at this doping
Ed = vt * np.log(Nc * (1.0 - f_target) / (degeneracy * f_target**2 * N))
n1 = Nc / degeneracy * np.exp(-Ed / vt)
f_found = ionized_fraction(N, n1)
assert abs(f_found / f_target - 1.0) < 1e-9

# Blocking state with self-consistent donor occupation
V_deep, W_deep, W_ionized = blocking_solution(N, n1)
n1_shallow = 1e6 * N
f_shallow = ionized_fraction(N, n1_shallow)
V_shallow, W_shallow, _ = blocking_solution(N, n1_shallow)
correction = vt * (np.log(1.0 / f_target) + f_target)
assert abs(V_deep - V_design - correction) < 1e-3
assert abs(V_shallow - V_design - vt) < 1e-3
# the diffuse depletion edge limits agreement of widths to a few per mille
assert abs(W_deep / W - 1.0) < 5e-3
assert W_ionized / W > 0.99

# Resistances from numerical width and numerical carrier density
R_deep_num = W_deep / (q * mu * f_found * N)
R_shallow_num = W_shallow / (q * mu * f_shallow * N)
ratio_num = R_deep_num / R_shallow_num
assert abs(R_deep_num / R_partial - 1.0) < 5e-3
assert abs(R_shallow_num / R_full - 1.0) < 5e-3
assert abs(ratio_num * f_target - 1.0) < 5e-3

# Mistaken design: only the on-state carriers counted as depletion charge
N_wrong = N / f_target
V_wrong, _, _ = blocking_solution(N_wrong, n1)
assert abs(V_wrong / (f_target * V_design) - 1.0) < 5e-3


# Fixed donor level: dependence of resistance on design voltage
def resistance_fixed_level(voltage):
    doping = design_doping(voltage)
    carriers = doping * ionized_fraction(doping, n1)
    return (2.0 * voltage / Ec) / (q * mu * carriers)


h = 1e-3
exponent_num = (np.log(resistance_fixed_level(V_design * np.exp(h)))
                - np.log(resistance_fixed_level(V_design * np.exp(-h)))) / (2*h)
exponent = (3.0 - f_target) / (2.0 - f_target)
assert abs(exponent_num - exponent) < 1e-5

print("INPUTS")
print(f"relative permittivity: {eps_r:.0f}")
print(f"critical field: {Ec/1e6:.1f} MV/cm")
print(f"mobility: {mu:.0f} cm^2/(V s)")
print(f"blocking voltage: {V_design:.0f} V")
print(f"temperature: {temperature:.0f} K")
print(f"conduction-band density of states: {Nc:.1e} cm^-3")
print(f"donor degeneracy: {degeneracy:.0f}")
print(f"on-state ionized fraction: {f_target:.2f}")
print("DESIGN")
print(f"permittivity: {eps:.4e} F/cm")
print(f"thermal voltage: {vt:.5f} V")
print(f"donor density: {N:.4e} cm^-3")
print(f"depletion width: {W*1e4:.2f} um")
print(f"on-state electron density: {f_target*N:.4e} cm^-3")
print(f"donor depth giving this fraction: {Ed:.4f} eV")
print(f"donor mass-action density n1: {n1:.4e} cm^-3")
print("RESISTANCE")
print(f"Baliga merit eps mu Ec^3: {merit:.4e} W/cm^2")
print(f"effective merit f eps mu Ec^3: {f_target*merit:.4e} W/cm^2")
print(f"R, full ionization: {R_full*1e3:.3f} mOhm cm^2")
print(f"R, partial ionization: {R_partial*1e3:.2f} mOhm cm^2")
print(f"ratio from formula: {R_partial/R_full:.2f}")
print("NUMERICAL POISSON SOLUTION")
print(f"voltage at critical field, deep donor: {V_deep:.3f} V")
print(f"voltage at critical field, shallow donor: {V_shallow:.3f} V")
print(f"predicted deep-donor voltage correction: {correction:.4f} V")
print(f"numerical deep-donor voltage correction: {V_deep-V_design:.4f} V")
print(f"width, deep donor: {W_deep*1e4:.3f} um")
print(f"width, shallow donor: {W_shallow*1e4:.3f} um")
print(f"part of W at least 95% ionized: {100*W_ionized/W:.2f} percent")
print(f"R, deep donor: {R_deep_num*1e3:.2f} mOhm cm^2")
print(f"R, shallow donor: {R_shallow_num*1e3:.3f} mOhm cm^2")
print(f"ratio from numerical solution: {ratio_num:.3f}")
print("MISTAKEN DEPLETION CHARGE")
print(f"mistaken donor density N/f: {N_wrong:.4e} cm^-3")
print(f"its actual voltage at critical field: {V_wrong:.2f} V")
print(f"its on-state fraction: {ionized_fraction(N_wrong, n1):.5f}")
print("SAME DONOR LEVEL, OTHER DESIGN VOLTAGES")
for voltage in (1000.0, V_design, 10000.0):
    doping = design_doping(voltage)
    fraction = ionized_fraction(doping, n1)
    print(f"{voltage:.0f} V: N = {doping:.3e} cm^-3, "
          f"f = {fraction:.4f}, penalty = {1/fraction:.2f}")
print(f"voltage exponent of R, formula: {exponent:.5f}")
print(f"voltage exponent of R, finite difference: {exponent_num:.5f}")
print("done: every assertion held")
```

Output:

```
INPUTS
relative permittivity: 10
critical field: 5.0 MV/cm
mobility: 100 cm^2/(V s)
blocking voltage: 5000 V
temperature: 300 K
conduction-band density of states: 1.0e+19 cm^-3
donor degeneracy: 2
on-state ionized fraction: 0.05
DESIGN
permittivity: 8.8542e-13 F/cm
thermal voltage: 0.02585 V
donor density: 1.3816e+16 cm^-3
depletion width: 20.00 um
on-state electron density: 6.9079e+14 cm^-3
donor depth giving this fraction: 0.3059 eV
donor mass-action density n1: 3.6358e+13 cm^-3
RESISTANCE
Baliga merit eps mu Ec^3: 1.1068e+10 W/cm^2
effective merit f eps mu Ec^3: 5.5339e+08 W/cm^2
R, full ionization: 9.035 mOhm cm^2
R, partial ionization: 180.71 mOhm cm^2
ratio from formula: 20.00
NUMERICAL POISSON SOLUTION
voltage at critical field, deep donor: 5000.079 V
voltage at critical field, shallow donor: 5000.026 V
predicted deep-donor voltage correction: 0.0787 V
numerical deep-donor voltage correction: 0.0787 V
width, deep donor: 19.979 um
width, shallow donor: 19.995 um
part of W at least 95% ionized: 99.62 percent
R, deep donor: 180.52 mOhm cm^2
R, shallow donor: 9.033 mOhm cm^2
ratio from numerical solution: 19.984
MISTAKEN DEPLETION CHARGE
mistaken donor density N/f: 2.7632e+17 cm^-3
its actual voltage at critical field: 250.12 V
its on-state fraction: 0.01141
SAME DONOR LEVEL, OTHER DESIGN VOLTAGES
1000 V: N = 6.908e+16 cm^-3, f = 0.0227, penalty = 44.09
5000 V: N = 1.382e+16 cm^-3, f = 0.0500, penalty = 20.00
10000 V: N = 6.908e+15 cm^-3, f = 0.0700, penalty = 14.29
voltage exponent of R, formula: 1.51282
voltage exponent of R, finite difference: 1.51282
done: every assertion held
```
